# Step pairing and wavelength selection with direct vapour exchange: test program

```python
"""Wavelength selection in a train of repelling steps with vapour exchange.

Result under test, with s = 1 - cos(p) and p the phase between steps:
    growth rate = (B - A) s - C s^2
B: attachment asymmetry; A: damping by direct step-vapour exchange;
C: damping by exchange between steps across terraces.
If C = 0, pairing (p = pi) is fastest whenever B > A.
If C > 0, pairing is fastest only when B - A >= 4 C.
Lengths are in nm, energies in eV, times in s. Steps descend along +x.
g_plus and g_minus are equilibrium attachment rates per step length from
the lower terrace ahead and the upper terrace behind, respectively.
The numerical side solves terrace diffusion and differentiates velocities.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp

# Rough cubic SiC(111) regime and round model parameters
temperature = 1650.0
theta = constants.k * temperature / constants.e
height = 0.25
area = 0.082
offcut = 4.0
growth_um_h = 3.0
terrace_share = 0.8
repulsion = 0.05             # G in U(w) = G/w^2, eV nm
transport = 1.0e5            # D times equilibrium density, 1/s
vapour_rate = 4000.0         # 1/(nm s)
density = 0.01               # equilibrium adatom density, 1/nm^2
desorption_length = 300.0    # used only to size terrace desorption

slope = np.tan(np.radians(offcut))
width = height / slope
film_rate = growth_um_h * 1000.0 / 3600.0
step_speed = film_rate / slope
flux = terrace_share * film_rate / (height * area)
direct_flux = (1.0 - terrace_share) * step_speed / area
curvature = 6.0 * repulsion / width**4

weak = dict(gp=125.0, gm=500.0, gv=vapour_rate, flux=flux,
            rep=repulsion, transport=transport)
strong = dict(weak, gp=2500.0, gm=10000.0)
number = 12
length = number * width
base = width * np.arange(number)
ring_p = 2.0 * np.pi * np.arange(number) / number
p_grid = np.linspace(0.0, np.pi, 7201)


def scaled_potential(x, case, pair_range):
    """Step chemical potential / theta, differentiated from total energy."""
    h = 1.0e-30
    shifted = x[None, :] + 1j * h * np.eye(number)
    energy = np.zeros(number, dtype=complex)
    for m in range(1, pair_range + 1):
        index = np.arange(number) + m
        distance = (shifted[:, index % number]
                    + length * (index // number) - shifted)
        energy += np.sum(case["rep"] / distance**2, axis=1)
    return area * energy.imag / h / theta


def velocities(x, case, pair_range=1, desorb=np.inf):
    """Step speeds from a finite-volume solution on every terrace."""
    nodes = 9
    w = np.roll(x, -1) - x
    w[-1] += length
    mu = scaled_potential(x, case, pair_range)
    mu_right = np.roll(mu, -1)
    cell = w / (nodes - 1)
    link = case["transport"] / cell
    loss = case["transport"] / desorb**2
    matrix = np.zeros((number, nodes, nodes))
    source = np.zeros((number, nodes))
    for i in range(nodes):
        size = cell * (0.5 if i in (0, nodes - 1) else 1.0)
        source[:, i] = case["flux"] * size
        matrix[:, i, i] += loss * size
        for j in (i - 1, i + 1):
            if 0 <= j < nodes:
                matrix[:, i, i] += link
                matrix[:, i, j] -= link
    matrix[:, 0, 0] += case["gp"]
    matrix[:, -1, -1] += case["gm"]
    source[:, 0] += case["gp"] * mu
    source[:, -1] += case["gm"] * mu_right
    excess = np.linalg.solve(matrix, source[:, :, None])[:, :, 0]
    front = case["gp"] * (excess[:, 0] - mu)
    back = case["gm"] * (excess[:, -1] - mu_right)
    return area * (front + np.roll(back, 1) + direct_flux
                   - case["gv"] * mu)


def jacobian(case, pair_range=1, desorb=np.inf):
    delta = 3.0e-4 * width
    result = np.zeros((number, number))
    for n in range(number):
        move = np.zeros(number)
        move[n] = delta
        plus = velocities(base + move, case, pair_range, desorb)
        minus = velocities(base - move, case, pair_range, desorb)
        result[:, n] = (plus - minus) / (2.0 * delta)
    return result


def spectrum(matrix, p):
    """Real growth rates from the response of one step to all steps."""
    offsets = (np.arange(number) + number // 2) % number - number // 2
    return np.cos(np.outer(p, offsets)) @ matrix[0]


def coefficients(case):
    gp, gm = case["gp"], case["gm"]
    resistance = gp + gm + gp * gm * width / case["transport"]
    surface = gp * gm / resistance
    stiffness = 6.0 * case["rep"] / width**4
    b = area * case["flux"] * (gm**2 - gp**2) / resistance**2
    a = 2.0 * area**2 * case["gv"] * stiffness / theta
    c = 4.0 * area**2 * surface * stiffness / theta
    return b, a, c, surface


def formula(case, p):
    b, a, c, _ = coefficients(case)
    s = 1.0 - np.cos(p)
    return (b - a) * s - c * s**2


def selected_phase(case):
    b, a, c, _ = coefficients(case)
    assert b > a
    s = 2.0 if b - a >= 4.0 * c else (b - a) / (2.0 * c)
    return np.arccos(1.0 - s)


def numerical_peak(case, desorb=np.inf):
    rates = spectrum(jacobian(case, desorb=desorb), p_grid)
    return p_grid[np.argmax(rates)]


def evolve(case, duration):
    """Nonlinear evolution after moving one step, exciting all modes."""
    start = np.zeros(number)
    start[0] = 1.0e-5 * width
    mean = velocities(base, case).mean()
    run = solve_ivp(lambda t, y: velocities(base + y, case) - mean,
                    (0.0, duration), start, rtol=1.0e-7, atol=1.0e-10)
    assert run.success
    first = np.abs(np.fft.rfft(start))
    last = np.abs(np.fft.rfft(run.y[:, -1]))
    mode = 1 + np.argmax(last[1:])
    return mode, np.log(last[mode] / first[mode]) / duration


def retarded_rate(case, p):
    """Fast-diffusion train with adatom density as a dynamic variable."""
    gp, gm = case["gp"], case["gm"]
    total = gp + gm
    s = 1.0 - np.cos(p)
    mu = 2.0 * area * curvature * s / theta
    edge = np.exp(1j * p) - 1.0
    excess = case["flux"] * width / total
    vx = -area * mu * (total + case["gv"])
    vu = area * (gp + gm * np.exp(-1j * p))
    store = density * width
    sweep = density * (1.0 + excess) * edge
    ux = (case["flux"] * edge + mu * (gp + gm * np.exp(1j * p))
          - sweep * vx) / store
    uu = (-total - sweep * vu) / store
    return np.linalg.eigvals(np.array([[vx, vu], [ux, uu]])).real.max()


# Mass balance and full dispersion, including diagonalization
assert np.allclose(velocities(base, weak), step_speed, rtol=1e-8)
for case in (weak, strong, dict(strong, gv=0.0)):
    response = jacobian(case)
    assert np.allclose(spectrum(response, p_grid), formula(case, p_grid),
                       atol=3e-5)
    assert np.allclose(np.sort(np.linalg.eigvals(response).real),
                       np.sort(formula(case, ring_p)), atol=3e-5)

# Separate the two mechanisms that have the same mode shape
s_grid = 1.0 - np.cos(p_grid)
drive_only = dict(weak, rep=0.0)
assert np.allclose(spectrum(jacobian(drive_only), p_grid),
                   coefficients(weak)[0] * s_grid, atol=3e-5)
vapour_only = dict(weak, gp=0.0, flux=0.0)
assert np.allclose(spectrum(jacobian(vapour_only), p_grid),
                   -coefficients(weak)[1] * s_grid, atol=3e-5)

# Selected modes from the numerical response
surface_only = dict(strong, gv=0.0)
for case in (weak, strong, surface_only, dict(weak, gv=0.0)):
    assert abs(numerical_peak(case) - selected_phase(case)) < 3e-3
assert selected_phase(weak) == np.pi
assert selected_phase(dict(weak, gv=0.0)) == np.pi
assert numerical_peak(strong) < numerical_peak(surface_only)

# One-sided attachment: pairing even just above threshold
one_sided = dict(weak, gp=0.0, gm=625.0)
b_one, a_one, _, _ = coefficients(one_sided)
one_above = dict(one_sided, gv=vapour_rate * b_one / a_one / 1.01)
one_below = dict(one_sided, gv=vapour_rate * b_one / a_one / 0.99)
assert abs(numerical_peak(one_above) - np.pi) < 1e-3
assert np.all(spectrum(jacobian(one_below), p_grid[p_grid > 0.1]) < 0)

# Small residual surface exchange restores a long wave near threshold
b_weak, a_weak, c_weak, surface_weak = coefficients(weak)
near = dict(weak, gv=vapour_rate * b_weak / a_weak / 1.01)
assert abs(numerical_peak(near) - selected_phase(near)) < 5e-3
assert selected_phase(near) < np.pi / 2

# Nonlinear equations reproduce selection and rate at small amplitude
weak_mode, weak_run_rate = evolve(weak, 5.0)
strong_mode, strong_run_rate = evolve(strong, 30.0)
assert weak_mode == number // 2 and strong_mode == 2
assert np.isclose(weak_run_rate, formula(weak, np.pi), rtol=3e-3)
assert np.isclose(strong_run_rate, formula(strong, np.pi / 3), rtol=3e-3)

# Repulsion between all pairs, tested by a finite lattice sum of energy
def all_pair_shape(p):
    return p**2 * (2.0 * np.pi - p)**2 / 48.0


def all_pair_rate(case, p):
    b, a, c, _ = coefficients(case)
    s = 1.0 - np.cos(p)
    return b * s - (a + c * s) * all_pair_shape(p)


for case in (weak, strong):
    assert np.allclose(spectrum(jacobian(case, 60), ring_p),
                       all_pair_rate(case, ring_p), atol=1e-4)
all_weak_p = p_grid[np.argmax(all_pair_rate(weak, p_grid))]
all_strong_p = p_grid[np.argmax(all_pair_rate(strong, p_grid))]
assert all_weak_p == np.pi
p_test = np.linspace(0.03, np.pi, 400)
s_test = 1.0 - np.cos(p_test)
needed = ((1.0 + c_weak / a_weak * s_test)
          * all_pair_shape(p_test) / s_test)
assert np.all(np.diff(needed) < 0)
near_all_p = p_grid[np.argmax(all_pair_rate(near, p_grid))]
near_all_max = all_pair_rate(near, p_grid[1:]).max()

# Other neglected effects at the example's own parameters
desorb_rate = spectrum(jacobian(weak, desorb=desorption_length),
                       np.array([np.pi]))[0]
desorb_weak_p = numerical_peak(weak, desorption_length)
desorb_strong_p = numerical_peak(strong, desorption_length)
assert abs(desorb_weak_p - np.pi) < 1e-3
instant = formula(dict(weak, transport=1e14), np.pi)
retarded = retarded_rate(weak, np.pi)
assert abs(retarded / instant - 1.0) < 0.05


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


def wave(p):
    return 2.0 * np.pi / p


show("Temperature", temperature, "K")
show("Thermal energy theta", theta, "eV")
show("Bilayer height (rough)", height, "nm")
show("Area per SiC unit (rough)", area, "nm^2")
show("Off-cut", offcut, "degree")
show("Film growth rate", growth_um_h, "micrometre/h")
show("Terrace width l", width, "nm")
show("Step speed", step_speed, "nm/s")
show("Share of growth through terraces", terrace_share)
show("Terrace flux F", flux, "1/(nm^2 s)")
show("Repulsion strength G", repulsion, "eV nm")
show("Repulsion curvature U''", curvature, "eV/nm^3")
show("Transport M = D c0", transport, "1/s")
show("Direct exchange Gamma_v", vapour_rate, "1/(nm s)")
for name, case in (("Weak", weak), ("Strong", strong)):
    b, a, c, surface = coefficients(case)
    phase = selected_phase(case)
    print(f"{name} surface exchange: g+ = {case['gp']:.0f}, "
          f"g- = {case['gm']:.0f} 1/(nm s)")
    show(f"{name}: Gamma_s", surface, "1/(nm s)")
    print(f"{name}: B = {b:.4f}, A = {a:.4f}, C = {c:.4f} 1/s")
    print(f"{name}: B/A = {b/a:.4f}; pairing needs {1+8*surface/case['gv']:.4f}")
    show(f"{name}: selected phase", np.degrees(phase), "degree")
    show(f"{name}: wavelength / l", wave(phase))
    print(f"{name}: wavelength = {wave(phase)*width:.3f} nm "
          f"= {10*wave(phase)*width:.2f} angstrom")
    show(f"{name}: largest growth rate", formula(case, phase), "1/s")
show("Weak: growth rate in nonlinear run", weak_run_rate, "1/s")
show("Strong: 60-degree rate in nonlinear run", strong_run_rate, "1/s")
show("Strong: 60-degree rate from formula", formula(strong, np.pi/3), "1/s")
show("Strong without vapour: wavelength / l", wave(selected_phase(surface_only)))
show("Weak without vapour: wavelength / l",
     wave(selected_phase(dict(weak, gv=0.0))))
show("One-sided, B/A = 1.01: wavelength / l", wave(numerical_peak(one_above)))
show("Weak kinetics, B/A = 1.01: Gamma_v", near["gv"], "1/(nm s)")
show("Weak kinetics, B/A = 1.01: wavelength / l", wave(selected_phase(near)))
show("All pairs, B/A = 1.01: largest rate at p > 0", near_all_max, "1/s")
show("All pairs, weak: critical B/A at pairing", needed[-1])
show("All pairs, weak: critical B/A at p = 0.03", needed[0])
show("All pairs, weak: pairing rate", all_pair_rate(weak, np.pi), "1/s")
show("All pairs, strong: wavelength / l", wave(all_strong_p))
show("Desorption length for error estimate", desorption_length, "nm")
show("Desorption: change of weak pairing rate",
     100*(desorb_rate/formula(weak, np.pi)-1), "percent")
show("Desorption: strong wavelength / l", wave(desorb_strong_p))
show("Equilibrium adatom density c0", density, "1/nm^2")
show("Adatom retardation: change of pairing rate",
     100*(retarded/instant-1), "percent")
show("Weak: mean terrace supersaturation",
     flux*width/(weak["gp"]+weak["gm"]))
print("OK")
```

It prints:

```
Temperature: 1650 K
Thermal energy theta: 0.14219 eV
Bilayer height (rough): 0.25 nm
Area per SiC unit (rough): 0.082 nm^2
Off-cut: 4 degree
Film growth rate: 3 micrometre/h
Terrace width l: 3.5752 nm
Step speed: 11.917 nm/s
Share of growth through terraces: 0.8
Terrace flux F: 32.52 1/(nm^2 s)
Repulsion strength G: 0.05 eV nm
Repulsion curvature U'': 0.0018363 eV/nm^3
Transport M = D c0: 1e+05 1/s
Direct exchange Gamma_v: 4000 1/(nm s)
Weak surface exchange: g+ = 125, g- = 500 1/(nm s)
Weak: Gamma_s: 99.644 1/(nm s)
Weak: B = 1.5886, A = 0.6947, C = 0.0346 1/s
Weak: B/A = 2.2868; pairing needs 1.1993
Weak: selected phase: 180 degree
Weak: wavelength / l: 2
Weak: wavelength = 7.150 nm = 71.50 angstrom
Weak: largest growth rate: 1.6494 1/s
Strong surface exchange: g+ = 2500, g- = 10000 1/(nm s)
Strong: Gamma_s: 1866.5 1/(nm s)
Strong: B = 1.3936, A = 0.6947, C = 0.6483 1/s
Strong: B/A = 2.0060; pairing needs 4.7331
Strong: selected phase: 62.547 degree
Strong: wavelength / l: 5.7557
Strong: wavelength = 20.577 nm = 205.77 angstrom
Strong: largest growth rate: 0.18834 1/s
Weak: growth rate in nonlinear run: 1.6494 1/s
Strong: 60-degree rate in nonlinear run: 0.18736 1/s
Strong: 60-degree rate from formula: 0.18736 1/s
Strong without vapour: wavelength / l: 3.8182
Weak without vapour: wavelength / l: 2
One-sided, B/A = 1.01: wavelength / l: 2
Weak kinetics, B/A = 1.01: Gamma_v: 9056.5 1/(nm s)
Weak kinetics, B/A = 1.01: wavelength / l: 9.138
All pairs, B/A = 1.01: largest rate at p > 0: -9.5033e-08 1/s
All pairs, weak: critical B/A at pairing: 1.1158
All pairs, weak: critical B/A at p = 0.03: 1.6294
All pairs, weak: pairing rate: 1.627 1/s
All pairs, strong: wavelength / l: 7.0727
Desorption length for error estimate: 300 nm
Desorption: change of weak pairing rate: -2.4734 percent
Desorption: strong wavelength / l: 5.7623
Equilibrium adatom density c0: 0.01 1/nm^2
Adatom retardation: change of pairing rate: -0.13526 percent
Weak: mean terrace supersaturation: 0.18602
OK
```
